# Coexistence of silicon nitride, oxynitride and oxide under oxygen and nitrogen, part 1

(Sections cited here and not found follow in the second part.)

## First half: two solids in equilibrium with the gas

Silicon forms three solid compounds with nitrogen and oxygen that matter when a nitride film is oxidized or an oxide film is nitrided: the nitride Si$_3$N$_4$, the oxynitride Si$_2$N$_2$O and the oxide SiO$_2$. The gas above them contains O$_2$ and N$_2$. The problem is to find the gas compositions at which two of these solids can exist side by side, and to draw them in a diagram with the logarithm of the nitrogen pressure as abscissa and the logarithm of the oxygen pressure as ordinate.

The temperature $T$ is the same everywhere in one diagram. The solids are pure and have the compositions written above, as the crystalline phases do to a good approximation. Thin films are usually amorphous and can take compositions continuously between nitride and oxide; for them the sharp lines found below do not apply as such. The gases are ideal, and the influence of pressure on the solids is neglected until part (i). The symbols $p_N$ and $p_O$ are the partial pressures of N$_2$ and O$_2$ divided by 1 bar, so they are pure numbers. Energies are in kJ/mol. The symbol $\log$ means the logarithm to base ten, and $\ln$ the natural one.

### (a) The reactions

*For each of the three pairs of solids, write the reaction that turns the solid richer in nitrogen into the one richer in oxygen and releases one molecule of N$_2$. How much oxygen is taken up in each case?*

**Solution.** For the nitride and the oxynitride, let the unknown coefficients be $a$, $b$ and $y$:

$$a\,\mathrm{Si_3N_4}+y\,\mathrm{O_2}\rightarrow b\,\mathrm{Si_2N_2O}+\mathrm{N_2}.$$

Each element must be conserved. Silicon gives $3a=2b$, nitrogen gives $4a=2b+2$, and oxygen gives $2y=b$. Putting $2b=3a$ into the nitrogen balance gives $4a=3a+2$, so $a=2$. Then $b=3$ and $y=3/2$.

For the oxynitride and the oxide, the same unknowns stand in

$$a\,\mathrm{Si_2N_2O}+y\,\mathrm{O_2}\rightarrow b\,\mathrm{SiO_2}+\mathrm{N_2}.$$

Nitrogen gives $2a=2$, so $a=1$. Silicon gives $b=2a=2$. Oxygen gives $a+2y=2b$, that is $1+2y=4$, so $y=3/2$.

For the nitride and the oxide, nitrogen gives $4a=2$, so $a=1/2$. Silicon gives $b=3a=3/2$, and oxygen gives $2y=2b=3$, so again $y=3/2$. The three reactions are

$$\text{A:}\quad 2\,\mathrm{Si_3N_4}+\tfrac32\,\mathrm{O_2}\rightarrow 3\,\mathrm{Si_2N_2O}+\mathrm{N_2},$$

$$\text{B:}\quad \mathrm{Si_2N_2O}+\tfrac32\,\mathrm{O_2}\rightarrow 2\,\mathrm{SiO_2}+\mathrm{N_2},$$

$$\text{C:}\quad \tfrac12\,\mathrm{Si_3N_4}+\tfrac32\,\mathrm{O_2}\rightarrow \tfrac32\,\mathrm{SiO_2}+\mathrm{N_2}.$$

The solids enter with different coefficients, but the gas enters in the same way each time. Three oxygen atoms go into the solid and two nitrogen atoms come out. The reason for this agreement is the subject of part (d).

### (b) The condition of equilibrium

*Put two of the solids into a closed vessel at fixed temperature and fixed total pressure, together with O$_2$, N$_2$ and possibly an inert gas. Minimize the Gibbs energy and find the relation between $p_N$ and $p_O$ at equilibrium. Show that the stationary point is a minimum.*

**Solution.** Let $\xi$ be the extent of the reaction, in moles of N$_2$ released. A small advance $d\xi$ changes the amounts of gas by

$$dm_N=d\xi,\qquad dm_O=-\tfrac32\,d\xi,\qquad dm_I=0,$$

where $m_N$, $m_O$ and $m_I$ are the moles of N$_2$, O$_2$ and inert gas. Their sum is $m$. Both solids are present in sufficient amount, so that neither is used up.

The energies need a common zero. Let $g_1$, $g_2$ and $g_3$ be the standard Gibbs energies of formation of Si$_3$N$_4$, Si$_2$N$_2$O and SiO$_2$, per mole of formula units. They are counted from solid silicon and from the gases O$_2$ and N$_2$ at 1 bar, all at the temperature $T$. This amounts to subtracting a fixed energy for each atom of each element. A balanced reaction conserves the atoms, so the subtracted energies cancel in every reaction energy. With this zero the standard chemical potentials of O$_2$ and N$_2$ vanish.

The solids contribute $D\,d\xi$ to the change of the Gibbs energy, where $D$ is the energy of the solids formed minus that of the solids consumed, per mole of released N$_2$:

$$D_A=3g_2-2g_1,\qquad D_B=2g_3-g_2,\qquad D_C=\tfrac32 g_3-\tfrac12 g_1 .$$

Because the standard potentials of the gases are zero, $D$ is also the standard energy of the whole reaction.

An ideal gas mixture at the total pressure $P$, again in units of 1 bar, has the Gibbs energy

$$G_{\rm gas}=RT\sum_i m_i\ln p_i,\qquad p_i=\frac{m_i}{m}P .$$

A constant term of the inert gas has been left out, because $m_I$ does not change. The differential has two parts:

$$dG_{\rm gas}=RT\sum_i \ln p_i\,dm_i+RT\sum_i m_i\,d\ln p_i .$$

The second part vanishes. At fixed $P$ one has $d\ln p_i=dx_i/x_i$ with the mole fraction $x_i=m_i/m$, and therefore

$$\sum_i m_i\,\frac{dx_i}{x_i}=m\sum_i dx_i=0,$$

since the mole fractions always add up to one. Inserting the changes $dm_i$ into the first part and adding the solids gives

$$\frac{dG}{d\xi}=D+RT\ln p_N-\tfrac32RT\ln p_O .$$

The sign of the last term is negative because O$_2$ is consumed. At equilibrium the derivative vanishes:

$$D+RT\ln p_N-\tfrac32RT\ln p_O=0 .\tag{1}$$

To see that this is a minimum, differentiate once more. The total amount of gas changes by $dm/d\xi=1-\tfrac32=-\tfrac12$. From $\ln p_i=\ln m_i-\ln m+\ln P$ it follows that

$$\frac{d\ln p_N}{d\xi}=\frac1{m_N}+\frac1{2m},\qquad \frac{d\ln p_O}{d\xi}=-\frac{3}{2m_O}+\frac1{2m}.$$

The second derivative is therefore

$$\frac{d^2G}{d\xi^2}=RT\left(\frac1{m_N}+\frac{9}{4m_O}+\frac1{2m}-\frac3{4m}\right)=RT\left(\frac1{m_N}+\frac{9}{4m_O}-\frac1{4m}\right).$$

Since $m_N\le m$, the first term in the bracket is at least four times as large as the negative one. The second derivative is positive and the stationary point is a minimum.

The first derivative also tells the direction of change away from equilibrium. If $p_O$ is larger than equation (1) requires, $dG/d\xi$ is negative and the reaction goes forward: oxygen enters the solid. If $p_N$ is too large, the derivative is positive and nitrogen enters. The inert gas does not appear in equation (1). It can change the partial pressures that the vessel finally reaches, but not the relation between them.

### (c) The line in the pressure diagram

*Solve the equilibrium condition for $\log p_O$. What is the slope of each coexistence line? Can all three solids coexist on one of these lines?*

**Solution.** Move the oxygen term of equation (1) to the other side and divide by $\tfrac32RT$:

$$\ln p_O=\frac23\left(\ln p_N+\frac{D}{RT}\right).$$

Division by $\ln10$ turns natural logarithms into logarithms to base ten:

$$\log p_O=\frac23\left(\log p_N+\frac{D}{RT\ln10}\right).\tag{2}$$

At fixed temperature $D$ is a constant, so each pair of solids has a straight line of slope $2/3$. If the axes are interchanged, the slope is $3/2$. As a power law the same result reads

$$p_O=e^{2D/(3RT)}\,p_N^{2/3}.$$

The energy of the reaction sets only the height of the line. The slope comes from the numbers of gas molecules, $1$ for N$_2$ and $3/2$ for O$_2$.

The three pairs have three constants, $D_A$, $D_B$ and $D_C$. If the constants differ, the lines are parallel and do not meet. A gas in equilibrium with all three solids would have to lie on all three lines at once, which is then impossible. So there is in general no line of threefold coexistence, but there are three separate lines for pairs. Part (f) shows which of them are boundaries between stable solids, and what happens when the constants are equal.

The slope belongs to an isothermal diagram. If the temperature changes along with the pressures, the term $D/(RT\ln10)$ changes too, and a plot of the measured pressures against each other need not have the slope $2/3$.

### (d) The cause of the common slope

*Consider any two solids made of silicon, nitrogen and oxygen, with $n$ nitrogen atoms and $o$ oxygen atoms per silicon atom. Find the slope of their coexistence line. For which pairs is it $2/3$?*

**Solution.** Let the change from the first solid to the second be $\Delta n$ and $\Delta o$ per silicon atom. The gas must supply $\Delta n/2$ molecules of N$_2$ and $\Delta o/2$ molecules of O$_2$, where a negative number means release. If $\Delta g$ is the difference of the formation energies per mole of silicon, equilibrium requires

$$\Delta g-\frac{\Delta n}{2}RT\ln p_N-\frac{\Delta o}{2}RT\ln p_O=0 .$$

Move along the line at fixed temperature. Since $\Delta g$ is constant, the changes of the two logarithms obey

$$\Delta n\;d\ln p_N+\Delta o\;d\ln p_O=0,$$

and hence, for $\Delta o\ne0$,

$$\frac{d\log p_O}{d\log p_N}=-\frac{\Delta n}{\Delta o}.\tag{3}$$

This equals $2/3$ if and only if $-3\Delta n=2\Delta o$, that is

$$3\,\Delta n+2\,\Delta o=0 .$$

The two solids must therefore have the same value of

$$z=3n+2o .$$

If nitrogen is counted as carrying three negative charges and oxygen two, $z$ is the positive charge that each silicon atom must carry to make the solid neutral. It is the formal valence of silicon. The count is a bookkeeping device and says nothing about the real distribution of electrons. For the three compounds it gives

- Si$_3$N$_4$: $n=4/3$, $o=0$, so $z=4$;
- Si$_2$N$_2$O: $n=1$, $o=1/2$, so $z=3+1=4$;
- SiO$_2$: $n=0$, $o=2$, so $z=4$.

Silicon keeps its valence when one compound changes into another. The atoms that leave must then carry the same total charge as those that enter, and the smallest whole numbers that do this are two nitrogen atoms and three oxygen atoms, with six charges each. The common slope expresses this exchange. The value 4 itself is not needed: two compounds with silicon of valence 2 would also have a line of slope $2/3$. What is needed is that the valence is equal in both and that the compositions differ. For two crystal forms of the same compound $\Delta n=\Delta o=0$, and the gas drops out of the condition altogether.

### (e) Numbers for a model system

*Take $T=1600$ K and the round model energies $g_1=-200$, $g_2=-420$ and $g_3=-600$ kJ/mol. They are chosen for illustration and are not data for the real compounds. Find the three oxygen pressures at a nitrogen pressure of 1 bar. What happens to them if the nitrogen pressure is raised to 1000 bar in the ideal model?*

**Solution.** The reaction energies follow from the definitions in part (b):

$$D_A=3(-420)-2(-200)=-860\ \text{kJ/mol},$$

$$D_B=2(-600)-(-420)=-780\ \text{kJ/mol},$$

$$D_C=\tfrac32(-600)-\tfrac12(-200)=-800\ \text{kJ/mol}.$$

At 1600 K the energy that belongs to one decade of pressure is $RT\ln10=30.632$ kJ/mol. At $p_N=1$ the term $\log p_N$ vanishes, and equation (2) gives

$$\text{A:}\quad \log p_O=\frac23\cdot\frac{-860}{30.632}=-18.72,$$

$$\text{B:}\quad \log p_O=\frac23\cdot\frac{-780}{30.632}=-16.98,$$

$$\text{C:}\quad \log p_O=\frac23\cdot\frac{-800}{30.632}=-17.41 .$$

The oxygen pressures are $1.9\times10^{-19}$ bar for A, $1.1\times10^{-17}$ bar for B and $3.9\times10^{-18}$ bar for C. Such small numbers are best read as a measure of the chemical potential of oxygen. On line A at $p_N=1$ it is $RT\ln p_O=\tfrac23 D_A=-573$ kJ/mol of O$_2$. The pressures are small because, in this model, three half-molecules of O$_2$ bind to silicon much more strongly than the one molecule of N$_2$ that they replace.

Raising the nitrogen pressure from 1 to 1000 bar adds 3 to $\log p_N$ and therefore $\tfrac23\cdot3=2$ to $\log p_O$. All three oxygen pressures rise by a factor of 100. A thousandfold increase of the nitrogen pressure thus protects the nitride against only a hundredfold increase of oxygen. At 1000 bar the neglect of pressure effects in the solids and of gas imperfection is no longer safe, so this number illustrates the power law and is not a prediction for such a pressure.

At fixed temperature, each pair of the three compounds coexists with the gas on a line of slope $2/3$, because silicon keeps its formal valence, while the reaction energy sets the height of the line. It remains to find which of these lines separate stable solids, where they end, and how pressure on the solids changes their slope.

Numerical values quoted here were computed with a short program.
